# Why dopant segregation above one does not guarantee pile-up during oxidation: a numerical check

```python
"""
Dopant redistribution during thermal oxidation of silicon.

Result under test: with m = C_Si/C_ox at the interface and alpha = silicon
thickness consumed per oxide thickness grown, uniformly doped silicon shows
pile-up (interface value Cs above bulk value C0) only if m > m_star, where
    m_star = (1 + L)/alpha,
    L = 0 for a sealed outer oxide face,
    L = exp(-p^2)/(sqrt(pi) p erf p), p = sqrt(B/(4 D_ox)), for a perfect sink
    under parabolic growth.
For parabolic growth X^2 = B t the interface value is
    Cs/C0 = 1/(1 - h (1 - m_star/m)),
    h = sqrt(pi) q exp(q^2) erfc(q), q = alpha sqrt(B/(4 D)).
D, D_ox: dopant diffusivities in silicon and oxide (um^2/h); X: oxide
thickness (um); t: time (h); k: interface exchange coefficient (um/h);
A: linear-stage length in X^2 + A X = B t (um).
Concentrations inside the functions are relative to C0.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx

# Volume per mole of silicon atoms, in cm^3
V_SI = constants.physical_constants["molar volume of silicon"][0] * 1e6
M_OXIDE = 60.08        # g/mol
RHO_OXIDE = 2.20       # g/cm^3, rough value for thermal oxide
V_OXIDE = M_OXIDE / RHO_OXIDE
ALPHA = V_SI / V_OXIDE

B = 0.5                # um^2/h
D_SI = 0.05            # um^2/h
T_END = 1.0            # h
C0 = 1e17              # cm^-3
D_OX_FAST = 5.0        # um^2/h


def loss_ratio(d_ox):
    p = np.sqrt(B / (4 * d_ox))
    return np.exp(-p**2) / (np.sqrt(np.pi) * p * erf(p))


def threshold(d_ox=None):
    """Threshold ratio; d_ox=None means a sealed outer face."""
    return (1 + (0.0 if d_ox is None else loss_ratio(d_ox))) / ALPHA


def h_factor(d_si):
    q = ALPHA * np.sqrt(B / (4 * d_si))
    return np.sqrt(np.pi) * q * erfcx(q)


def interface_value(m, d_si=D_SI, d_ox=None):
    return 1 / (1 - h_factor(d_si) * (1 - threshold(d_ox) / m))


def oxidise(m, d_si=D_SI, d_ox=0.0, is_open=False, A=0.0, k=1e6, steps=800):
    """Implicit finite volumes in both phases, with a moving interface.

    Returns the history of Cs and the final oxide-side interface value.
    Oxide cells scale with X; silicon cells move with the interface.
    """
    n, ns = 40, 160
    de = 1.0 / n
    eta = np.arange(1, n + 1) * de
    width = 1.025 ** np.arange(ns)
    width *= 4.0 / width.sum()
    dist = 0.5 * (width[1:] + width[:-1])
    w_right = width[:-1] / (width[:-1] + width[1:])
    g = 2 * d_si / width[0]
    size = n + 2 + ns
    state = np.ones(size)
    state[:n + 1] = 0.0
    times = T_END * (np.arange(steps + 1) / steps) ** 2
    thick = 0.5 * (-A + np.sqrt(A * A + 4 * B * times))
    history = np.empty(steps)
    low, dia, upp = np.zeros(size), np.zeros(size), np.zeros(size)
    band = np.zeros((3, size))
    r_ox, l_si = np.zeros(n + 1), np.zeros(ns + 1)
    r_si = np.zeros(ns + 1)
    for j in range(steps):
        dt = times[j + 1] - times[j]
        x_old, x_new = thick[j], thick[j + 1]
        v = (x_new - x_old) / dt
        u = ALPHA * v
        # face fluxes in the oxide: left*value_left + right*value_right
        c = d_ox / (x_new * de)
        r_ox[1:] = c + 0.5 * eta * v
        l_ox = -c + 0.5 * eta * v
        r_ox[n], l_ox[-1] = 2 * c + v, -2 * c
        r_ox[0] = 2 * c if is_open else 0.0
        dia[:n] = x_new * de - dt * (l_ox - r_ox[:n])
        upp[:n] = -dt * r_ox[1:]
        low[1:n] = dt * l_ox[:-1]
        # uptake of oxide = dopant carried by consumed silicon + exchange
        low[n], dia[n], upp[n] = l_ox[-1], r_ox[n] + k, -(u + k / m)
        # diffusion in silicon towards the interface = exchange
        low[n + 1], dia[n + 1], upp[n + 1] = k, -g - k / m, g
        # face fluxes in silicon
        r_si[0], l_si[0] = g, -g + u
        r_si[1:ns] = d_si / dist + u * w_right
        l_si[1:ns] = -d_si / dist + u * (1 - w_right)
        dia[n + 2:] = width - dt * (l_si[1:] - r_si[:-1])
        upp[n + 2:] = -dt * r_si[1:]
        low[n + 2:] = dt * l_si[:-1]
        rhs = np.zeros(size)
        rhs[:n] = x_old * de * state[:n]
        rhs[n + 2:] = width * state[n + 2:]
        rhs[-1] += dt * u
        band[0, 1:], band[1], band[2, :-1] = upp[:-1], dia, low[1:]
        state = solve_banded((1, 1), band, rhs, check_finite=False)
        history[j] = state[n + 1]
    return history, state[n]


def dose_parts(m, d_ox=None):
    """Silicon excess, oxide content and lost dose, in C0*um, by quadrature."""
    cs = interface_value(m, d_ox=d_ox)
    x_end = np.sqrt(B * T_END)
    s = ALPHA * x_end
    ell = 2 * np.sqrt(D_SI * T_END)
    excess = quad(lambda x: (cs - 1) * erfc(x / ell) / erfc(s / ell),
                  s, s + 9 * ell, epsabs=1e-12)[0]
    if d_ox is None:
        return excess, x_end * cs / m, 0.0
    lox = 2 * np.sqrt(d_ox * T_END)
    norm = cs / m / erf(x_end / lox)
    content = quad(lambda y: norm * erf(y / lox), 0, x_end)[0]
    lost = quad(lambda t: norm * np.sqrt(d_ox / (np.pi * t)), 0, T_END)[0]
    return excess, content, lost


x_end = np.sqrt(B * T_END)
consumed = ALPHA * x_end

# Closed form against the moving-boundary solution. The 1.5 % tolerance
# covers the first-order time step and the finite cells.
comparison = []
for m, d_si, d_ox, is_open in [
        (0.3, D_SI, 0.0, False), (1.5, D_SI, 0.0, False),
        (10.0, D_SI, 0.0, False), (10.0, 0.01, 0.0, False),
        (10.0, D_SI, 1.0, False), (10.0, D_SI, 0.1, True),
        (20.0, D_SI, D_OX_FAST, True)]:
    numeric = oxidise(m, d_si, d_ox, is_open)[0][-1]
    formula = interface_value(m, d_si, d_ox if is_open else None)
    assert abs(numeric / formula - 1) < 0.015, (m, d_si, d_ox, numeric, formula)
    comparison.append((m, d_si, d_ox, is_open, formula, numeric))

# Thresholds found by root search on the moving-boundary solution
root_sealed = brentq(lambda m: oxidise(m, A=0.2)[0][-1] - 1, 1.0, 5.0, xtol=1e-4)
assert abs(root_sealed * V_SI / V_OXIDE - 1) < 1e-3
root_open = brentq(lambda m: oxidise(m, d_ox=D_OX_FAST, is_open=True)[0][-1] - 1,
                   20.0, 90.0, xtol=0.02)
assert abs(root_open / threshold(D_OX_FAST) - 1) < 0.015

# Global dopant balance of the analytic profiles
for m, d_ox in [(1.5, None), (10.0, None), (20.0, D_OX_FAST), (10.0, 0.1)]:
    assert abs(sum(dose_parts(m, d_ox)) / consumed - 1) < 1e-6

# Sign rule at all times under linear-parabolic growth, sealed outer face; with
# slow exchange it holds only if consumed silicon carries its dopant into the oxide
K_EXCHANGE = 1e-7 * 1e4 * 3600     # rough 1e-7 cm/s, converted to um/h
for k in (1e6, K_EXCHANGE):
    assert np.all(oxidise(2.0, A=0.2, k=k)[0] < 1)
    assert np.all(oxidise(2.6, A=0.2, k=k)[0] > 1)

# Reduction of the driving term by finite exchange, immobile oxide dopant
v_end = B / (2 * x_end)
reduction = K_EXCHANGE / (K_EXCHANGE + v_end)
hist, u_side = oxidise(10.0, k=K_EXCHANGE)
measured = (ALPHA - u_side / hist[-1]) / (ALPHA - 1 / 10.0)
assert abs(measured / reduction - 1) < 0.005

# Limits of slow and fast diffusion in silicon
assert abs(interface_value(10.0, d_si=1e-5) / (10.0 * ALPHA) - 1) < 0.01
assert abs(interface_value(10.0, d_si=1e5) - 1) < 0.01

# Oxide diffusivity at which m = 20 changes from pile-up to depletion
d_switch = brentq(lambda d: threshold(d) - 20.0, 0.05, 50.0)
assert oxidise(20.0, d_ox=0.7 * d_switch, is_open=True)[0][-1] > 1
assert oxidise(20.0, d_ox=1.4 * d_switch, is_open=True)[0][-1] < 1

to_cm2s = 1e-8 / 3600
print(f"Molar volume Si, SiO2: {V_SI:.3f}, {V_OXIDE:.3f} cm^3/mol")
print(f"SiO2 density used (rough): {RHO_OXIDE:.2f} g/cm^3")
print(f"alpha = {ALPHA:.4f}; sealed threshold 1/alpha = {1/ALPHA:.3f}")
print(f"Sealed threshold from root search (A=0.2 um): {root_sealed:.3f}")
print(f"B = {B} um^2/h, D = {D_SI} um^2/h, t = {T_END} h, C0 = {C0:.1e} cm^-3")
print(f"D = {D_SI*to_cm2s:.2e} cm^2/s")
print(f"Oxide grown {x_end:.4f} um; silicon consumed {consumed:.4f} um")
print(f"q = {ALPHA*np.sqrt(B/(4*D_SI)):.4f}; h = {h_factor(D_SI):.4f}")
print("Sealed oxide, Cs/C0 from the closed form:")
for m in (0.3, 1.0, 1.5, 2.0, 3.0, 10.0):
    print(f"  m = {m:4.1f}: {interface_value(m):.3f}")
print("Closed form / moving-boundary solution (D, D_ox in um^2/h):")
for m, d_si, d_ox, is_open, formula, numeric in comparison:
    face = "open" if is_open else "sealed"
    print(f"  m={m:4.1f} D={d_si} D_ox={d_ox} {face}: {formula:.3f} / {numeric:.3f}")
unit = C0 * 1e-4
print("Dose account, cm^-2 (consumed Si; Si excess; oxide; lost):")
for m, d_ox, name in [(1.5, None, "sealed"), (10.0, None, "sealed"),
                      (20.0, D_OX_FAST, "open")]:
    e, o, lost = dose_parts(m, d_ox)
    print(f"  m={m:4.1f} {name}: {consumed*unit:.3e}; {e*unit:.3e}; "
          f"{o*unit:.3e}; {lost*unit:.3e}")
print("Open outer face, loss ratio L and threshold m_star:")
for d_ox in (0.01, 0.1, 1.0, D_OX_FAST):
    print(f"  D_ox = {d_ox} um^2/h: L = {loss_ratio(d_ox):.3g}, "
          f"m_star = {threshold(d_ox):.3f}")
print(f"Root search at D_ox = {D_OX_FAST} um^2/h: m_star = {root_open:.2f}")
print(f"m = 20 switches at D_ox = {d_switch:.3f} um^2/h"
      f" = {d_switch*to_cm2s:.2e} cm^2/s")

print("Neglected effects, Cs/C0 for m=1.5 sealed, 10 sealed, 20 open:")
cases = [(1.5, 0.0, False), (10.0, 0.0, False), (20.0, D_OX_FAST, True)]
effects = [("none (numerical)", {}),
           ("linear stage, A = 0.2 um", {"A": 0.2}),
           ("D doubled by oxidation", {"d_si": 2 * D_SI}),
           (f"exchange k = {K_EXCHANGE:.1f} um/h", {"k": K_EXCHANGE}),
           ("all three", {"A": 0.2, "d_si": 2 * D_SI, "k": K_EXCHANGE})]
for label, options in effects:
    values = [oxidise(m, d_ox=d, is_open=o, **options)[0][-1] for m, d, o in cases]
    print(f"  {label}: " + ", ".join(f"{x:.3f}" for x in values))
print(f"Growth speed at end {v_end:.4f} um/h; k/(k+v) = {reduction:.3f}")
dense = 2.27
print(f"Threshold if oxide density is {dense} g/cm^3: {M_OXIDE/dense/V_SI:.3f}")
delta_T = 1080.0                  # K, from room temperature to about 1100 C
hot = ((1 + 0.5e-6 * delta_T) / (1 + 4e-6 * delta_T)) ** 3 / ALPHA
print(f"Threshold with rough thermal expansion at 1100 C: {hot:.3f}")
n_i = 1e19                        # cm^-3, rough intrinsic density near 1100 C
peak = C0 * interface_value(10.0)
field = 1 + peak / np.sqrt(peak**2 + 4 * n_i**2)
print(f"Field factor on D, n_i = {n_i:.0e} cm^-3 (rough), m=10: {field:.4f}")
print("verified")
```

It prints:

```
Molar volume Si, SiO2: 12.059, 27.309 cm^3/mol
SiO2 density used (rough): 2.20 g/cm^3
alpha = 0.4416; sealed threshold 1/alpha = 2.265
Sealed threshold from root search (A=0.2 um): 2.265
B = 0.5 um^2/h, D = 0.05 um^2/h, t = 1.0 h, C0 = 1.0e+17 cm^-3
D = 1.39e-13 cm^2/s
Oxide grown 0.7071 um; silicon consumed 0.3122 um
q = 0.6982; h = 0.6517
Sealed oxide, Cs/C0 from the closed form:
  m =  0.3: 0.190
  m =  1.0: 0.548
  m =  1.5: 0.751
  m =  2.0: 0.921
  m =  3.0: 1.190
  m = 10.0: 2.017
Closed form / moving-boundary solution (D, D_ox in um^2/h):
  m= 0.3 D=0.05 D_ox=0.0 sealed: 0.190 / 0.190
  m= 1.5 D=0.05 D_ox=0.0 sealed: 0.751 / 0.751
  m=10.0 D=0.05 D_ox=0.0 sealed: 2.017 / 2.017
  m=10.0 D=0.01 D_ox=0.0 sealed: 3.008 / 3.006
  m=10.0 D=0.05 D_ox=1.0 sealed: 2.017 / 2.017
  m=10.0 D=0.05 D_ox=0.1 open: 1.923 / 1.925
  m=20.0 D=0.05 D_ox=5.0 open: 0.534 / 0.534
Dose account, cm^-2 (consumed Si; Si excess; oxide; lost):
  m= 1.5 sealed: 3.122e+12; -4.161e+11; 3.538e+12; 0.000e+00
  m=10.0 sealed: 3.122e+12; 1.696e+12; 1.426e+12; 0.000e+00
  m=20.0 open: 3.122e+12; -7.780e+11; 9.475e+10; 3.806e+12
Open outer face, loss ratio L and threshold m_star:
  D_ox = 0.01 um^2/h: L = 5.95e-07, m_star = 2.265
  D_ox = 0.1 um^2/h: L = 0.163, m_star = 2.634
  D_ox = 1.0 um^2/h: L = 3.68, m_star = 10.593
  D_ox = 5.0 um^2/h: L = 19.7, m_star = 46.808
Root search at D_ox = 5.0 um^2/h: m_star = 46.76
m = 20 switches at D_ox = 2.040 um^2/h = 5.67e-12 cm^2/s
Neglected effects, Cs/C0 for m=1.5 sealed, 10 sealed, 20 open:
  none (numerical): 0.751, 2.017, 0.534
  linear stage, A = 0.2 um: 0.752, 1.961, 0.461
  D doubled by oxidation: 0.784, 1.721, 0.580
  exchange k = 3.6 um/h: 0.773, 1.754, 0.801
  all three: 0.807, 1.535, 0.808
Growth speed at end 0.3536 um/h; k/(k+v) = 0.911
Threshold if oxide density is 2.27 g/cm^3: 2.195
Threshold with rough thermal expansion at 1100 C: 2.239
Field factor on D, n_i = 1e+19 cm^-3 (rough), m=10: 1.0101
verified
```
